**Numerical tests of the finite-length bosonization identity**

The program tests \(\psi_s(x)=L^{-1/2}F_s\,e^{2\pi i(N_s-b)x/L}e^{-A_s^\dagger}e^{A_s}\) for two species of chiral fermions on a ring of length \(L\). Here \(N_s\) is the particle number relative to the filled sea, \(b\) the boundary twist, \(F_s\) the Klein factor, and \(A_s\) the sum of boson operators \(b_{ms}\) with weights \(e^{2\pi imx/L}/\sqrt m\). The matrices are built from explicit fermion configurations up to excitation level 4, 342 states in all. The program asserts that the boson states are orthonormal and complete in this space, that the energy takes its boson form, and that the Klein factor shifts a configuration down by one level. It also asserts the identity itself, the anticommutators of the modes and both operator products; the printed errors are below \(10^{-14}\), while leaving out the Klein sign gives an error of 2. For the thermal example, the boson product, the Fermi sum and a sum over images of the infinite-length function all give \(0.296-0.432i\) per µm. Freezing the particle number at zero changes this value by 57% of its magnitude, and using the infinite-length function changes it by 0.7%.

## Numerical check

```python
# Result under test: for chiral fermions on a ring of length L,
#   psi_s(x) = L^(-1/2) F_s exp(2 pi i (N_s-b) x/L) exp(-A_s^dagger) exp(A_s),
#   A_s(x) = sum_{m>0} exp(2 pi i m x/L) b_ms / sqrt(m),
#   b_ms = m^(-1/2) sum_n c^dagger_ns c_(n+m)s,  k_n = 2 pi (n-b)/L.
# N_s: particle number relative to the sea n <= 0; F_s: Klein factor;
# b: boundary twist; s: species (0 or 1 here). "Level" is the excitation
# momentum above the N-particle ground state in units of 2 pi/L.
# In the matrix tests x is measured in units of L and psi in L^(-1/2).
# Matrix elements between states of level <= MAX_LEVEL are free of truncation
# error, because exp(A) only lowers and exp(-A^dagger) only raises the level.
import itertools
from math import factorial
import numpy as np
from scipy import sparse
from scipy.linalg import expm
from scipy.special import expit
from scipy.constants import hbar, k as k_boltzmann, e as e_charge, pi

TWIST = 0.3
MAX_LEVEL = 4
LOW, HIGH = -5, 6
MODES = range(LOW, HIGH + 1)
SEA = sum(1 << (n - LOW) for n in MODES if n <= 0)


def occupied(occ):
    return [n for n in MODES if (occ >> (n - LOW)) & 1]


def charge(occ):
    return occ.bit_count() - SEA.bit_count()


def level(occ):
    number = charge(occ)
    return sum(occupied(occ)) - sum(occupied(SEA)) - number * (number + 1) // 2


def act(state, s, n, create):
    """Apply c^dagger (create=1) or c (create=0); return sign and new state."""
    i = n - LOW
    occ = state[s]
    if ((occ >> i) & 1) == create:
        return 0, None
    left = (occ >> (i + 1)).bit_count()
    if s == 1:
        left += state[0].bit_count()
    new = list(state)
    new[s] = occ ^ (1 << i)
    return (-1) ** left, tuple(new)


single = [o for o in range(1 << len(MODES))
          if abs(charge(o)) <= 1 and level(o) <= MAX_LEVEL]
states = [(p, q) for p in single for q in single
          if level(p) + level(q) <= MAX_LEVEL]
index = {st: i for i, st in enumerate(states)}
dim = len(states)
numbers = np.array([[charge(st[s]) for st in states] for s in (0, 1)])
levels = np.array([level(p) + level(q) for p, q in states])
identity = sparse.identity(dim, format="csr", dtype=complex)


def two_step(s, first, second):
    """Matrix of a product of two fermion operators, 'first' acting first."""
    rows, cols, vals = [], [], []
    for col, st in enumerate(states):
        sign1, mid = act(st, s, *first)
        if sign1 == 0:
            continue
        sign2, new = act(mid, s, *second)
        if sign2 != 0 and new in index:
            rows.append(index[new])
            cols.append(col)
            vals.append(float(sign1 * sign2))
    return sparse.csr_matrix((vals, (rows, cols)), shape=(dim, dim))


boson = [{}, {}]
for s in (0, 1):
    for m in range(1, MAX_LEVEL + 1):
        total = sparse.csr_matrix((dim, dim))
        for n in range(LOW, HIGH - m + 1):
            total = total + two_step(s, (n + m, 0), (n, 1))
        boson[s][m] = total / np.sqrt(m)

fermion = [{}, {}]
for s in (0, 1):
    for n in MODES:
        mat = np.zeros((dim, dim))
        for col, st in enumerate(states):
            sign, new = act(st, s, n, 0)
            if sign != 0 and new in index:
                mat[index[new], col] = sign
        fermion[s][n] = mat

# Boson basis built on the N-particle ground states.
one_species = [nu for nu in itertools.product(range(MAX_LEVEL + 1), repeat=MAX_LEVEL)
               if sum((i + 1) * v for i, v in enumerate(nu)) <= MAX_LEVEL]


def weight(nu):
    return sum((i + 1) * v for i, v in enumerate(nu))


boson_labels = [(a, c) for a in one_species for c in one_species
                if weight(a) + weight(c) <= MAX_LEVEL]
labels, vectors = [], []
for n0, n1 in itertools.product((-1, 0, 1), repeat=2):
    ref, ref_sign = (SEA, SEA), 1
    for s, number in ((1, n1), (0, n0)):
        if number != 0:
            sign, ref = act(ref, s, 1 if number == 1 else 0, 1 if number == 1 else 0)
            ref_sign *= sign
    for pair in boson_labels:
        vec = np.zeros(dim)
        vec[index[ref]] = ref_sign
        for s in (0, 1):
            for i, power in enumerate(pair[s]):
                for _ in range(power):
                    vec = boson[s][i + 1].T @ vec
                vec = vec / np.sqrt(factorial(power))
        labels.append((n0, n1, pair))
        vectors.append(vec)
assert len(labels) == dim
basis = np.array(vectors).T
gram_error = np.max(np.abs(basis.T @ basis - np.eye(dim)))
assert gram_error < 1e-11

# Fermion kinetic energy against the boson plus zero-mode energy (unit h v/L).
energy_fermion = np.array([
    sum(sum(n - TWIST for n in occupied(o)) - sum(n - TWIST for n in occupied(SEA))
        for o in st) for st in states])
energy_boson = np.array([
    weight(p[0]) + weight(p[1]) + sum(N * (N + 1) / 2 - TWIST * N for N in (n0, n1))
    for n0, n1, p in labels])
energy_error = np.max(np.abs(energy_fermion[:, None] * basis - basis * energy_boson))
assert energy_error < 1e-11

# Klein factors from their definition in the boson basis.
label_index = {lab: i for i, lab in enumerate(labels)}
klein = []
for s in (0, 1):
    move = np.zeros((dim, dim))
    for col, (n0, n1, pair) in enumerate(labels):
        target = (n0 - 1, n1, pair) if s == 0 else (n0, n1 - 1, pair)
        if target in label_index:
            move[label_index[target], col] = 1 if s == 0 else (-1) ** abs(n0)
    mat = basis @ move @ basis.T
    mat[np.abs(mat) < 1e-11] = 0.0
    klein.append(sparse.csr_matrix(mat))
shift_error = 0.0
for s in (0, 1):
    shifted = np.zeros((dim, dim))
    for col, st in enumerate(states):
        if charge(st[s]) >= 0:
            new = list(st)
            new[s] = st[s] >> 1
            sign = 1 if s == 0 else (-1) ** abs(charge(st[0]))
            shifted[index[tuple(new)], col] = sign
    shift_error = max(shift_error, np.max(np.abs(klein[s].toarray() - shifted)))
assert shift_error < 1e-10


def exp_nilpotent(mat):
    total, term = identity.copy(), identity.copy()
    for j in range(1, MAX_LEVEL + 1):
        term = term @ mat / j
        total = total + term
    return total


def lowering(s, x):
    return sum(np.exp(2j * pi * m * x) / np.sqrt(m) * boson[s][m] for m in boson[s])


def raising(s, x):
    return sum(np.exp(-2j * pi * m * x) / np.sqrt(m) * boson[s][m].T for m in boson[s])


def psi_boson(s, x):
    zero_mode = sparse.diags(np.exp(2j * pi * (numbers[s] - TWIST) * x))
    return (klein[s] @ zero_mode @ exp_nilpotent(-raising(s, x))
            @ exp_nilpotent(lowering(s, x))).toarray()


def psi_fermion(s, x):
    return sum(np.exp(2j * pi * (n - TWIST) * x) * fermion[s][n] for n in MODES)


x_test = 0.137
identity_error = max(np.max(np.abs(psi_boson(s, x_test) - psi_fermion(s, x_test)))
                     for s in (0, 1))
assert identity_error < 1e-10
unsigned = psi_boson(1, x_test) * ((-1.0) ** np.abs(numbers[0]))[None, :]
no_sign_error = np.max(np.abs(unsigned - psi_fermion(1, x_test)))
assert no_sign_error > 0.5

# Hand-checkable case: boson amplitudes of c_(-2) acting on the vacuum.
amplitudes = basis.T @ fermion[0][-2][:, index[(SEA, SEA)]]
empty = (0,) * MAX_LEVEL
amp_11 = amplitudes[label_index[(-1, 0, ((2, 0, 0, 0), empty))]]
amp_2 = amplitudes[label_index[(-1, 0, ((0, 1, 0, 0), empty))]]
assert abs(amp_11 - np.sqrt(2) / 2) < 1e-11 and abs(amp_2 + 1 / np.sqrt(2)) < 1e-11

# Anticommutators of Fourier modes extracted from the boson expression alone.
points = np.arange(16) / 16
fields = [[psi_boson(s, x) for x in points] for s in (0, 1)]
test_modes = range(-2, 4)
mode = {(s, n): sum(np.exp(-2j * pi * (n - TWIST) * x) * f
                    for x, f in zip(points, fields[s])) / len(points)
        for s in (0, 1) for n in test_modes}
neutral = np.where((numbers[0] == 0) & (numbers[1] == 0) & (levels <= 1))[0]
charged = [np.where((numbers[s] == 1) & (numbers[1 - s] == 0) & (levels <= 1))[0]
           for s in (0, 1)]
anti_error = 0.0
for key1, op1 in mode.items():
    for key2, op2 in mode.items():
        dag2 = op2.conj().T
        mixed = op1 @ dag2[:, neutral] + dag2 @ op1[:, neutral]
        expected = np.eye(dim)[:, neutral] * (1.0 if key1 == key2 else 0.0)
        cols = charged[key1[0]] if key1[0] == key2[0] else neutral
        pair = op1 @ op2[:, cols] + op2 @ op1[:, cols]
        anti_error = max(anti_error, np.max(np.abs(mixed - expected)),
                         np.max(np.abs(pair)))
assert anti_error < 1e-10

# Both operator products, from fermion sums and from the normal-ordered formula.
product_error = 0.0
y_test = 0.31
for order, x in (("dagger_left", 0.137 - 0.05j), ("dagger_right", 0.137 + 0.05j)):
    direct = sparse.csr_matrix((dim, dim), dtype=complex)
    for n, n_dag in itertools.product(MODES, repeat=2):
        phase = np.exp(2j * pi * ((n - TWIST) * x - (n_dag - TWIST) * y_test))
        steps = ((n, 0), (n_dag, 1))
        if order == "dagger_right":
            steps = steps[::-1]
        direct = direct + phase * two_step(0, *steps)
    outside = (np.arange(LOW - 200, LOW) if order == "dagger_left"
               else np.arange(HIGH + 1, HIGH + 201))
    direct = direct + np.sum(np.exp(2j * pi * (outside - TWIST) * (x - y_test))) * identity
    u = np.exp(2j * pi * (x - y_test))
    vertex = (exp_nilpotent(raising(0, y_test) - raising(0, x))
              @ exp_nilpotent(lowering(0, x) - lowering(0, y_test)))
    if order == "dagger_left":
        scale = np.exp(2j * pi * (numbers[0] - TWIST) * (x - y_test)) / (1 - 1 / u)
    else:
        scale = np.exp(2j * pi * (numbers[0] + 1 - TWIST) * (x - y_test)) / (1 - u)
    formula = sparse.diags(scale) @ vertex
    product_error = max(product_error, np.max(np.abs((direct - formula).toarray())))
assert product_error < 1e-9

# Cutoff form: vacuum value of exp(A - A^dagger) with damping exp(-pi a m/L).
cutoff = 0.05
ladder = np.diag(np.sqrt(np.arange(1, 40)), 1)
vacuum_value = 1.0
for m in range(1, 81):
    g = np.exp(-pi * cutoff * m) / np.sqrt(m)
    vacuum_value *= expm(g * (ladder - ladder.T))[0, 0]
cutoff_formula = np.sqrt(1 - np.exp(-2 * pi * cutoff))
assert abs(vacuum_value - cutoff_formula) < 1e-8

# Worked example: thermal function <psi^dagger(0) psi(x)>.
length, velocity, temperature = 1.0e-6, 5.0e5, 10.0
mu = 1.0e-3 * e_charge
position = 0.2e-6
spacing = 2 * pi * hbar * velocity / length
thermal = k_boltzmann * temperature
ratio = spacing / thermal
per_micron = 1e-6


def fermi(n):
    return expit(-((n - TWIST) * spacing - mu) / thermal)


N_values = np.arange(-30, 31)
log_weight = -(spacing * (N_values * (N_values + 1) / 2 - TWIST * N_values)
               - mu * N_values) / thermal
prob = np.exp(log_weight - log_weight.max())
prob /= prob.sum()


def boson_factors(xi):
    u = np.exp(2j * pi * xi)
    zero = np.sum(prob * np.exp(2j * pi * (N_values - TWIST) * xi))
    m = np.arange(1, 81)
    bose = 1 / np.expm1(ratio * m)
    cloud = np.exp(-np.sum(bose / m * (1 - u ** m) * (1 - u ** (-m))))
    return zero, 1 / (1 - 1 / u), cloud


xi_complex = 0.2 - 0.02j
n_long = np.arange(-600, 61)
fermi_complex = np.sum(np.exp(2j * pi * (n_long - TWIST) * xi_complex) * fermi(n_long))
complex_error = abs(fermi_complex - np.prod(boson_factors(xi_complex)))
assert complex_error < 1e-10

xi = position / length
zero, singular, cloud = boson_factors(xi)
green_boson = zero * singular * cloud / length
n_near = np.arange(-60, 61)
ground = np.exp(-2j * pi * TWIST * xi) * singular / length
green_fermi = ground + np.sum(np.exp(2j * pi * (n_near - TWIST) * xi)
                              * (fermi(n_near) - (n_near <= 0))) / length
assert abs(green_boson - green_fermi) * length < 1e-11


def green_infinite(x):
    kappa = pi * thermal / (hbar * velocity)
    return np.exp(1j * mu * x / (hbar * velocity)) * kappa / (2j * pi * np.sinh(kappa * x))


images = sum(np.exp(2j * pi * TWIST * j) * green_infinite(position + j * length)
             for j in range(-20, 21))
assert abs(images - green_fermi) * length < 1e-10
frozen = ground * cloud
frozen_error = abs(frozen - green_fermi) / abs(green_fermi)
assert frozen_error > 0.05
infinite = green_infinite(position)
infinite_error = abs(infinite - green_fermi) / abs(green_fermi)


def show(name, value, unit=""):
    if isinstance(value, complex):
        print(f"{name}: {value.real:.6f} {value.imag:+.6f} i {unit}".rstrip())
    else:
        print(f"{name}: {value:.6g} {unit}".rstrip())


print("-- matrix tests, two species --")
show("highest level kept", MAX_LEVEL)
show("states per (N0,N1) sector", len(boson_labels))
show("states in all sectors", dim)
print(f"boson basis orthonormality error: {gram_error:.1e}")
print(f"energy identity error (h v/L): {energy_error:.1e}")
print(f"Klein factor = level shift, error: {shift_error:.1e}")
print(f"bosonization identity error: {identity_error:.1e}")
show("same without Klein sign, error", float(no_sign_error))
print(f"anticommutator error: {anti_error:.1e}")
print(f"operator product error: {product_error:.1e}")
show("c_(-2)|0>: amplitude two m=1 bosons", float(amp_11))
show("c_(-2)|0>: amplitude one m=2 boson", float(amp_2))
show("cutoff a/L", cutoff)
show("vacuum value of exp(A-A^dagger), matrices", float(vacuum_value))
show("vacuum value, closed form", float(cutoff_formula))
print("-- worked example --")
show("length L", length * 1e6, "um")
show("velocity v", velocity, "m/s")
show("temperature T", temperature, "K")
show("chemical potential", mu / e_charge * 1e3, "meV")
show("boundary twist b", TWIST)
show("position x", position * 1e6, "um")
show("level spacing h v/L", spacing / e_charge * 1e3, "meV")
show("thermal energy k T", thermal / e_charge * 1e3, "meV")
show("spacing / k T", ratio)
for number in (-1, 0, 1, 2):
    show(f"probability of N={number}", float(prob[N_values == number][0]))
show("Bose occupation m=1", float(1 / np.expm1(ratio)))
show("zero-mode factor", complex(zero))
show("singular factor", complex(singular))
show("boson thermal factor", float(cloud.real))
show("ground state N=0 function", complex(ground * per_micron), "1/um")
show("thermal function, boson product", complex(green_boson * per_micron), "1/um")
show("thermal function, Fermi sum", complex(green_fermi * per_micron), "1/um")
show("thermal function, image sum", complex(images * per_micron), "1/um")
show("thermal function, magnitude", float(abs(green_fermi) * per_micron), "1/um")
show("infinite-length function", complex(infinite * per_micron), "1/um")
show("relative error of infinite length", float(100 * infinite_error), "%")
show("function with N frozen at 0", complex(frozen * per_micron), "1/um")
show("relative error of frozen N", float(100 * frozen_error), "%")
print(f"complex-position test error: {complex_error:.1e}")
print("success")
```

Running it gives:

```
-- matrix tests, two species --
highest level kept: 4
states per (N0,N1) sector: 38
states in all sectors: 342
boson basis orthonormality error: 5.6e-16
energy identity error (h v/L): 1.8e-15
Klein factor = level shift, error: 2.2e-16
bosonization identity error: 6.0e-16
same without Klein sign, error: 2
anticommutator error: 4.4e-16
operator product error: 3.9e-15
c_(-2)|0>: amplitude two m=1 bosons: 0.707107
c_(-2)|0>: amplitude one m=2 boson: -0.707107
cutoff a/L: 0.05
vacuum value of exp(A-A^dagger), matrices: 0.519228
vacuum value, closed form: 0.519228
-- worked example --
length L: 1 um
velocity v: 500000 m/s
temperature T: 10 K
chemical potential: 1 meV
boundary twist b: 0.3
position x: 0.2 um
level spacing h v/L: 2.06783 meV
thermal energy k T: 0.861733 meV
spacing / k T: 2.39962
probability of N=-1: 0.0856054
probability of N=0: 0.561205
probability of N=1: 0.333887
probability of N=2: 0.0180275
Bose occupation m=1: 0.0998103
zero-mode factor: 0.718354 -0.019860 i
singular factor: 0.500000 -0.688191 i
boson thermal factor: 0.857372
ground state N=0 function: 0.211548 -0.823926 i 1/um
thermal function, boson product: 0.296231 -0.432368 i 1/um
thermal function, Fermi sum: 0.296231 -0.432368 i 1/um
thermal function, image sum: 0.296231 -0.432368 i 1/um
thermal function, magnitude: 0.524113 1/um
infinite-length function: 0.299672 -0.430866 i 1/um
relative error of infinite length: 0.716476 %
function with N frozen at 0: 0.181376 -0.706411 i 1/um
relative error of frozen N: 56.6936 %
complex-position test error: 1.2e-15
success
```
